# Polarization reversal and zero-bias conductance of a ferroelectric tunnel junction

Suppose that reversing the polarization of a ferroelectric tunnel junction produces the mirror image of the original junction. Its zero-bias conductance is then the same in both states, because a mirror merely exchanges the two leads, and the slope of the current-voltage curve at zero voltage does not depend on which lead is called the left one. If the electrodes screen differently, reversal can produce a barrier that is not the mirror image of the first. Its mean height then changes, and the tunnelling conductance responds exponentially.

Unequal screening lengths alone are not enough to change the mean height. The barrier is controlled by

$$ l=\frac{\lambda}{\varepsilon}, $$

the screening length of an electrode divided by its permittivity. For small shifts of an otherwise symmetric barrier of height $U_0$ and thickness $d$, the leading exponent gives

$$ \ln\frac{G_+}{G_-}\simeq-\frac{\kappa_0 d\,eD\,(l_1-l_2)}{U_0},\qquad \kappa_0=\frac{\sqrt{2mU_0}}{\hbar}. \tag{1} $$

Here $G_+$ and $G_-$ are the conductances with polarization pointing right and left, $l_1$ and $l_2$ belong to the left and right electrodes, $D$ is the displacement field in the first state, and $e>0$. Gaussian units are used in the algebra.

## What the mirror proves

Let the right lead be at voltage $V$ relative to the left. Count $J$ positive when electrons flow from left to right, so that an ordinary conductance $G=dJ/dV$ is positive.

Take the junction with polarization $P$ at voltage $-V$ and reflect it in its midplane. The polarization becomes $-P$. The lead at $-V$ is now on the left, so the right lead is at $+V$ relative to it. The current changes direction. If the reflected object is the same device in its reversed state, then

$$ J(V;-P)=-J(-V;P). \tag{2} $$

Differentiation with respect to $V$ gives two minus signs on the right, one from the prefactor and one from the argument:

$$ \frac{dJ}{dV}(V;-P)=\left.\frac{dJ(v;P)}{dv}\right|_{v=-V}. $$

At $V=0$ this is $G(-P)=G(P)$. The argument needs a steady current that is differentiable at zero bias, and a complete mirror relation between the states, including interfaces and defects. It does not need coherent tunnelling or a particular screening law.

For coherent electrons the same fact can be seen in the scattering matrix. Let $r,t$ be the reflection and transmission matrices for incidence from the left, and $r',t'$ those for incidence from the right. Current conservation makes the scattering matrix unitary, $S^\dagger S=SS^\dagger=1$. The left-lead blocks of these two equations are

$$ r^\dagger r+t^\dagger t=1,\qquad rr^\dagger+t't'^\dagger=1. $$

Take traces. Since $\mathrm{tr}\,r^\dagger r=\mathrm{tr}\,rr^\dagger$, it follows that $\mathrm{tr}\,t^\dagger t=\mathrm{tr}\,t't'^\dagger$: the total transmission is the same in both directions. Reflection exchanges these directions, so it cannot change the conductance.

## How screening shapes the barrier

Now take a solvable model. The ferroelectric occupies $0<z<d$, with uniform polarization $P$ along $+z$ and background permittivity $\varepsilon_f$. Reversal changes the sign of $P$ but not its magnitude. The electrodes obey linear Thomas-Fermi screening, so their potential decays exponentially. There is no free charge at the interfaces, and $D$ is continuous there.

With the leads short-circuited and $\phi(\pm\infty)=0$,

$$ \phi=\phi(0)e^{z/\lambda_1}\ (z<0),\qquad \phi=\phi(d)e^{-(z-d)/\lambda_2}\ (z>d). $$

The electric field is $-\phi'$. At the left interface $D=-\varepsilon_1\phi(0)/\lambda_1$, and at the right one $D=+\varepsilon_2\phi(d)/\lambda_2$. Hence

$$ \phi(0)=-Dl_1,\qquad \phi(d)=+Dl_2. $$

Inside the barrier $D=\varepsilon_fE_f+4\pi P$, so

$$ \phi(d)-\phi(0)=-E_fd=(4\pi P-D)\frac{d}{\varepsilon_f}. $$

The left side is $D(l_1+l_2)$. Collecting the terms in $D$ gives

$$ D=4\pi P\,\frac{d/\varepsilon_f}{l_1+l_2+d/\varepsilon_f}. \tag{3} $$

An electron has potential energy $-e\phi$. If the barrier without polarization has height $U_0$ above the Fermi level at both interfaces, its edges become

$$ U_1=U_0+eDl_1,\qquad U_2=U_0-eDl_2. \tag{4} $$

The field in the barrier is uniform, so the energy is linear between these edges. With $u=z-d/2$ measured from the midplane,

$$ U(u)=U_0+\frac{eD(l_1-l_2)}{2}-eD(l_1+l_2)\frac{u}{d}. \tag{5} $$

The second term moves the mean barrier; the third tilts it. Reversal changes the sign of both. Changing the sign of the tilt is the same as reflecting it, $u\to-u$. Changing the sign of the mean shift cannot be undone by reflection.

The physical picture follows from the bound charge. When $P$ points left, positive bound charge lies at the left interface and lowers the electron energy there; negative charge at the right interface raises it. If $l_1>l_2$, the lowering is larger than the raising, and the mean barrier falls. With equal flat-band barriers, and when this change of mean height outweighs the smaller effects of tilt and of band bending in the electrodes, the state of higher conductance is the one whose polarization points towards the electrode with the larger $l$.

The distinction between $l$ and $\lambda$ matters. In Thomas-Fermi theory $\lambda^2=\varepsilon/(4\pi e^2N)$, where $N$ is the density of states per volume and energy. Therefore $l=(4\pi e^2N\varepsilon)^{-1/2}$. At fixed $N$, a larger permittivity makes $\lambda$ longer but $l$ smaller.

## From a barrier shift to a conductance change

For a small change $\delta U$ of the potential, write the change of transmission at a given energy as

$$ \delta\ln T=\int K(u)\,\delta U(u)\,du. $$

Let the unpolarized junction be symmetric. Reflecting a perturbation then exchanges the directions of incidence, which have equal transmission. Hence $K(u)=K(-u)$. The odd part of $\delta U$ integrates to zero at first order, so the tilt in (5) drops out and the mean shift remains.

Deep inside a thick barrier the leading behaviour is $T\sim\exp(-2\int\kappa\,dz)$, with $\kappa=\sqrt{2mU}/\hbar$ at the Fermi level. Since $\delta\kappa=\kappa\,\delta U/(2U)$,

$$ \delta\ln T=-\int\frac{\kappa_0}{U_0}\,\delta U\,dz,\qquad K=-\frac{\kappa_0}{U_0}. $$

The mean shift $eD(l_1-l_2)/2$ over thickness $d$ changes $\ln T$ by $-\kappa_0d\,eD(l_1-l_2)/(2U_0)$. The reversed state has the opposite change. Subtracting the two doubles it and gives (1).

The kernel was tested by adding small local potential bumps to a barrier with $U_0=0.8$ eV and $d=2.4$ nm, between electrodes with Fermi energy 3 eV. At depths of about 0.8, 1.2 and 1.6 nm, $K$ was $-5.726$, $-5.728$ and $-5.726$ per eV nm; the formula gives $-5.728$. Bumps at mirror positions in the two electrodes both gave $-2.555$ per eV nm.

For larger shifts the WKB action can be integrated exactly. Because $U$ is linear in $z$, $dz=d\,dU/(U_2-U_1)$, and

$$ S=\frac{\sqrt{2m}}{\hbar}\,\frac{d}{U_2-U_1}\int_{U_1}^{U_2}\!\!\sqrt U\,dU
=\frac{2\sqrt{2m}\,d}{3\hbar}\,\frac{U_1^{3/2}-U_2^{3/2}}{U_1-U_2}. \tag{6} $$

The WKB exponent is $-2S$. This form requires both edges to lie above the Fermi level. The difference $S(D)-S(-D)$ contains odd powers of $D$, so the first correction to the exponent in (1) is of third order. This is why (1) can remain useful when the individual edge shifts are no longer small.

The measured conductance also sums over motion parallel to the interfaces. With conserved transverse momentum and one mass $m$ throughout, at zero temperature,

$$ \frac GA=\frac{2e^2}{h}\int\frac{d^2k_\parallel}{(2\pi)^2}\,T\!\left(-\frac{\hbar^2k_\parallel^2}{2m}\right), $$

where energies are measured from the Fermi level. Setting $E_z=-\hbar^2k_\parallel^2/2m$ and using $d^2k_\parallel=2\pi k_\parallel dk_\parallel$ gives

$$ \frac GA=\frac{2e^2}{h}\frac{m}{2\pi\hbar^2}\int_{-E_F}^{0}T(E_z)\,dE_z. \tag{7} $$

The full values below use (7), with $T$ from the Schrödinger equation including the band bending in both electrodes.

## An oxide electrode facing an elemental metal

Take $P=20\ \mu\mathrm{C/cm^2}$, $d=2.4$ nm, $\varepsilon_f=60$, $U_0=0.8$ eV and the free-electron mass. The left electrode has $\lambda_1=0.5$ nm and $\varepsilon_1=8$; the right has $\lambda_2=0.05$ nm and $\varepsilon_2=2$. Both have $E_F=3$ eV. The screening lengths are treated as inputs independent of the band that carries the current, and the model is not self-consistent in this respect. Further bands add to $N$ and can only shorten $\lambda$. A free-electron band with $E_F=3$ eV alone gives $\lambda=0.19$ nm at $\varepsilon=8$ and $0.10$ nm at $\varepsilon=2$. Further bands can thus account for $\lambda_2$, but not for $\lambda_1=0.5$ nm, which corresponds to 15% of that density of states; the lengths 0.125 and 0.2 nm used later at $\varepsilon=2$ exceed the bound as well. Such values are effective interface parameters chosen for illustration. With $\lambda_1=0.19$ nm, $l_1$ would nearly equal $l_2$, and $\ln(G_+/G_-)$ would be only about $+0.14$.

Thus $l_1=0.0625$ nm, $l_2=0.025$ nm and $d/\varepsilon_f=0.04$ nm. The Gaussian quantity $4\pi P$ corresponds to $P/\epsilon_0=22.59$ V/nm in SI form. Equation (3) gives

$$ D=22.59\times\frac{0.04}{0.1275}=7.09\ \mathrm{V/nm}. $$

For $P$ to the right, the left edge rises by $7.09\times0.0625=0.443$ eV and the right edge falls by $7.09\times0.025=0.177$ eV. The edges are 1.243 and 0.623 eV, with mean 0.933 eV. For $P$ to the left they are 0.357 and 0.977 eV, with mean 0.667 eV.

Since $\kappa_0d=11.00$, equation (1) gives

$$ \ln\frac{G_+}{G_-}\simeq-\frac{11.00\times7.086\times0.0375}{0.8}=-3.65. $$

The WKB exponent from (6) gives $-3.74$. The full calculation gives conductances of 0.213 S/cm² for $P$ right and 5.69 S/cm² for $P$ left. Their ratio is 26.7, or $\ln(G_+/G_-)=-3.28$.

Part of the difference from WKB comes from the energy integral. Near the Fermi level $T$ grows as $e^{E_z/w}$, where differentiating the action gives

$$ \frac1w=\frac{\sqrt{2m}}{\hbar}\int_0^d\frac{dz}{\sqrt U}
=\frac{2\sqrt{2m}\,d}{\hbar}\,\frac{\sqrt{U_1}-\sqrt{U_2}}{U_1-U_2}. $$

The widths are about 77 meV for $P$ right and 65 meV for $P$ left. The higher barrier admits a wider range of energies. The ratio of these WKB widths would add $0.18$ to the logarithm; the full energy integral adds about $0.14$. Electrode band bending adds $0.08$: without it the full logarithm is $-3.36$. The rest, about $0.24$, comes mainly from the matching of waves at the interfaces, which the WKB exponent leaves out.

The exponent can be separated from such factors by changing the thickness while holding $D$, and therefore the barrier edges, fixed. Between 4 and 6 nm, the log ratio of Fermi-level transmissions at normal incidence changed by $-1.558$ per nm at $D=7.09$ V/nm; WKB predicts $-1.560$. At $D=0.1$ V/nm the full slope and that of (1) were both $-0.0215$ per nm.

## Junctions that separate the causes

Replace the right electrode by a copy of the left one. Now $l_1=l_2$ and $\lambda_1=\lambda_2$, and the edge shifts are $\pm0.342$ eV. The conductance is 1.054 S/cm² for either direction of $P$, equal to numerical rounding, and 0.979 S/cm² for $P=0$. Polarization does alter the barrier and the conductance; its sign does not alter the latter.

This equality does not extend to finite bias. With $\phi(+\infty)=V$, the potential at the right interface is $V+Dl_2$, and the earlier balance becomes

$$ V+D(l_1+l_2)=(4\pi P-D)\frac d{\varepsilon_f}. $$

Solving for $D$ and inserting it in $U_1-U_2=eV+eD(l_1+l_2)$ gives

$$ U_1-U_2=e\,\frac{d/\varepsilon_f}{l_1+l_2+d/\varepsilon_f}\,\bigl[V+4\pi P(l_1+l_2)\bigr]. $$

Bias adds to the tilt for one polarization and opposes it for the other. At $+0.3$ V the symmetric junction carries 0.566 A/cm² for $P$ right and 0.544 A/cm² for $P$ left. At $-0.3$ V with $P$ right the current is $-0.544$ A/cm², as (2) requires.

Next choose unequal screening lengths but equal $l$: $\lambda=0.5$ and 0.125 nm, with $\varepsilon=8$ and 2. Equation (5) then has no mean shift, and reversal mirrors the barrier. The electrode potentials are still not mirrored. At distance $s$ from the interfaces, the even part of their first-order change is

$$ \frac{eDl}{2}\left(e^{-s/\lambda_1}-e^{-s/\lambda_2}\right). $$

With this band bending included, the full calculation gives $\ln(G_+/G_-)=+0.035$, a conductance change of about 4%. Different screening lengths alone thus have a weak effect here.

Now choose equal lengths, $\lambda=0.2$ nm, but permittivities 8 and 2. Then $l_1=0.025$ nm and $l_2=0.1$ nm, and the logarithm is $+5.18$, a factor of about 180. Its sign is reversed because the larger $l$ is now on the right.

Unequal screening is not the only way to break the symmetry. With $\lambda=0.5$ nm and $\varepsilon=8$ in both electrodes, but Fermi energies of 3 and 1 eV, the logarithm is $+0.32$. The unpolarized junction is no longer symmetric, so $K$ need not be even, and the tilt and the electrode band bending can both contribute at first order.

## Limits and the real device

If both electrodes screen perfectly, $l_1=l_2=0$ and the barrier edges do not move. If instead $d/\varepsilon_f\ll l_1+l_2$, equation (3) gives $D\simeq4\pi Pd/[\varepsilon_f(l_1+l_2)]$, and (1) becomes

$$ \ln\frac{G_+}{G_-}\simeq-\frac{4\pi eP\kappa_0d^2}{\varepsilon_fU_0}\,\frac{l_1-l_2}{l_1+l_2}, $$

provided that $\kappa_0d$ is still large. At fixed $P$ a thicker film has a larger $D$, which approaches $4\pi P$. The trapezoid formula cannot be followed to that limit here: the left edge for $P$ left reaches the Fermi level when $eDl_1=U_0$, at $D=12.8$ V/nm. By (3) this happens near $d=7$ nm.

The example lies in the regime of a BaTiO₃ film about six unit cells thick between SrRuO₃ and Pt, but its round parameters are rough and do not constitute a prediction for that device. A screening length of 0.05 nm is shorter than an atomic spacing and should be read as an effective interface parameter. The field in the film is 2.6 MV/cm opposite to $P$, far above the coercive field of bulk BaTiO₃, so retention of both states is an assumption. Here $P$ is the fixed part of the polarization. With $\varepsilon_f=60$ the same field induces about $13.5\ \mu\mathrm{C/cm^2}$ in the opposite direction, leaving a net polarization of only $6.5\ \mu\mathrm{C/cm^2}$. The input of $20\ \mu\mathrm{C/cm^2}$ should therefore not be read as the total polarization of the film. If $|P|$ fell to half, (1) would give a factor of about 6 instead of 39. Real SrRuO₃ and Pt interfaces also differ in barrier height and bonding. By the same response formula, an additional difference of 0.1 eV between the mean barriers of the two states would multiply or divide the ratio by about $e^{11.00\times0.1/0.8}\approx4$.

Other omissions can be sized with the WKB exponent at normal incidence, whose baseline ratio $G_-/G_+$ is 42.2. Nonlinear Thomas-Fermi screening in parabolic bands 3 eV deep changes it to 42.0. The correction grows when the screening band of the left electrode is shallow compared with the edge shift: the ratio is 44 for a depth of 0.5 eV, and about 135 for 0.07 eV, the depth at which a free-mass band gives $\lambda=0.5$ nm at $\varepsilon=8$. Image forces between ideal metals, with optical permittivity 5, lower the midplane by 0.083 eV and raise the ratio to about 64. A lower barrier is more sensitive, since $\kappa/U\propto U^{-1/2}$, and the image potential also narrows the barrier by different amounts in the two states. The WKB exponent overstates this effect: with the image potential included in the Schrödinger equation and cut off at the bottom of the electrode band, the full conductance ratio rises only from 26.7 to about 30; other ways of cutting off the divergence at the interfaces give values between about 29 and 35. A barrier mass of $0.5m$ reduces the WKB ratio from 42.2 to 14, since the exponent scales as the square root of the mass. With transverse motion and the change of mass at the interfaces included, the full conductance ratio falls from 26.7 to about 10.

Temperature matters less than the image forces or the barrier mass. To leading order in temperature, thermal smearing multiplies each conductance by $1+(\pi^2/6)(k_BT/w)^2$. At 300 K the widths found above give about 1.18 and 1.26; the full thermal integrals give 1.18 for $P$ right and 1.25 for $P$ left. The full conductance ratio rises from 26.7 to 28.4, and emission over the barrier top contributes less than one part in $10^9$. The numerical output below lists the values computed by the program.

## Computed values

```
Inputs: P = 20 uC/cm2, d = 2.4 nm, eps_f = 60, U0 = 0.8 eV
oxide (left): lambda = 0.5 nm, eps = 8, EF = 3 eV, l = 0.0625 nm
metal (right): lambda = 0.05 nm, eps = 2, EF = 3 eV, l = 0.0250 nm
4 pi P as a field = 22.59 V/nm; D = 7.086 V/nm; D/(4 pi P) = 0.3137
Screening charge = 6.27 uC/cm2
Field in barrier, P right = -2.58 MV/cm
Edge shifts, P right: left +0.4429, right -0.1772 eV
Same from Poisson grid: left +0.4429, right -0.1771 eV
Barrier edges, P right: 1.243, 0.623 eV
Barrier edges, P left: 0.357, 0.977 eV
Mean barrier, P right / left: 0.9329 / 0.6671 eV
kappa0 = 4.582 1/nm; kappa0*d = 11.00
T at E = -0.1 eV: slices 4.7093e-11, direct integration 4.7089e-11
SYMMETRIC oxide/oxide: edge shift = 0.3422 eV
G, P right / left / zero: 1.05375e+00 / 1.05375e+00 / 9.79313e-01 S/cm2
|G ratio - 1| on reversal = 2.4e-15
J(+0.3 V), P right / left: 5.66095e-01 / 5.44092e-01 A/cm2
J(-0.3 V), P right: -5.44092e-01 A/cm2; J ratio at +0.3 V: 1.0404
G from small-bias current, P right = 1.05375e+00 S/cm2
Kernel K in barrier at three depths: -5.7258, -5.7278, -5.7256 1/(eV nm)
Predicted -kappa0/U0 = -5.7279 1/(eV nm)
K at mirror points in electrodes: -2.55480, -2.55480 1/(eV nm)
Log-ratio slope, D = 0.1 V/nm: full -0.02148, first order -0.02148 1/nm
Log-ratio slope, D = 7.086 V/nm: full -1.5578, WKB -1.5596 1/nm
ASYMMETRIC oxide/metal: G, P right = 2.1345e-01, P left = 5.6891e+00 S/cm2
Resistance-area, P right = 4.685e+00, P left = 1.758e-01 ohm cm2
G(left)/G(right) = 26.65; ln(G+/G-) = -3.2829
ln ratio: first order -3.6531, WKB exponent -3.7430
Shift of ln ratio on halving slices = -1.1e-04
ln ratio without electrode bending = -3.3587
Equal l, lambda 0.5/0.125 nm: ln(G+/G-) = +0.0353
Equal lambda 0.2 nm, eps 8/2: ln(G+/G-) = +5.1832
Equal screening, EF 3/1 eV: ln(G+/G-) = +0.3202
NEGLECTED EFFECTS, WKB G(left)/G(right) at normal incidence:
model 42.2; nonlinear screening 42.0
image force (eps_opt = 5) 63.5; barrier mass 0.5 m 14.1
Image shift at midplane = -0.0832 eV
G at 300 K / G at 0 K: P right 1.178, P left 1.252
G(left)/G(right) at 300 K = 28.35
Share over barrier top at 300 K: P right 7.9e-13, P left 8.0e-10
```
